\section*{Blocking of a threading dislocation by an orthogonal misfit line}

\section*{Setting and conventions}

A film of thickness $h$ on a thick substrate carries the equal biaxial stress $\sigma_{xx}=\sigma_{yy}=\sigma_m>0$. The interface is $z=0$, the free surface $z=h$. Film and substrate are isotropic, with the same shear modulus $\mu$ and Poisson ratio $\nu$. A threading dislocation, the \emph{arm}, runs from the interface to the surface. It glides along $y$ and leaves a misfit line along $y$ behind it. At $y=0$ it meets an older misfit line, the \emph{obstacle}, which lies along $x$ at $z=0$.

A Burgers vector is here the displacement of the positive side of a slip plane relative to the negative side. For the arm, the unit normal and Burgers vector are
\[
\mathbf n=\left(\sqrt{\tfrac23},0,\tfrac{s}{\sqrt3}\right),\qquad
\mathbf b=b\left(\tfrac12,\tfrac p2,-\tfrac{s}{\sqrt2}\right),
\]
and the obstacle has $\mathbf b^{o}=b(\tfrac q2,\tfrac12,\tfrac r{\sqrt2})$, where $p,q,r,s=\pm1$. Both are 60-degree dislocations that relieve tension. For a compressed film, $\sigma_m$ and both Burgers vectors change sign, and every energy below is unchanged.

The obstacle is fixed and straight, the arm is upright, and its motion is overdamped, so that it cannot coast over a barrier. Reactions between the two lines are left out. No quantum constant enters, so the formulas hold as they stand in atomic units or in eV and angstrom.

\section*{(a) Work done on the arm}

\textbf{Question.} The arm occupies only a channel of height $d$ under the surface. How much elastic energy does a stress $\sigma_{ij}$ release per unit advance?

\textbf{Solution.} Slip by $\mathbf b$ over an area $dS$ releases $b_i\sigma_{ij}n_j\,dS$. For instance, tension works positively when the two sides move apart. A strip of height $dz$ has slant length $dz/n_x$, so an advance $dy$ sweeps $dS=dy\,dz/n_x$. With $n_y=0$ the release per unit advance is
\begin{equation}
\int_{h-d}^{h}b_i\left(\sigma_{ix}+\frac{n_z}{n_x}\sigma_{iz}\right)dz,\qquad \frac{n_z}{n_x}=\frac{s}{\sqrt2}.
\end{equation}
The film stress contributes $b_x\sigma_m d$, with $b_x=b/2$. For a general stress, $\sigma_{zz}$ has the coefficient $b_zs/\sqrt2=-b/2$, $\sigma_{xz}$ has $b_z+b_xs/\sqrt2=-sb/(2\sqrt2)$, and $\sigma_{yz}$ has $b_ys/\sqrt2=psb/(2\sqrt2)$. The integrand is therefore $b_x\tau$, where
\begin{equation}
\tau=\sigma_{xx}-\sigma_{zz}+p\,\sigma_{xy}-\frac{s}{\sqrt2}\sigma_{xz}+\frac{ps}{\sqrt2}\sigma_{yz}.
\label{tau}
\end{equation}
Thus $\tau$ is the film stress that would drive the arm equally hard. Let $\bar\tau(y,d)$ be its mean over the channel for the obstacle's field; negative values oppose the advance.

\section*{(b) The obstacle's field}

\textbf{Question.} Find the stress of the obstacle, including the effect of the free surface.

\textbf{Solution.} Let $w=y+i(z-h)$, let a star denote complex conjugation, and write
\begin{equation}
\sigma_{yy}+\sigma_{zz}=4\,\mathrm{Re}\,\Phi,\qquad
\sigma_{zz}-\sigma_{yy}+2i\sigma_{yz}=2(w^*\Phi'+\Psi),
\label{KM}
\end{equation}
with $\Phi=\phi'$ and $\Psi=\psi'$ analytic. Equilibrium requires the $w^*$-derivative of the second expression to equal the $w$-derivative of the first; both are $2\Phi'$. Compatibility holds because $\mathrm{Re}\,\Phi$ is harmonic. Hooke's law in plane strain then gives
\begin{equation}
2\mu(u_y+iu_z)=(3-4\nu)\phi-w\Phi^*-\psi^* .
\end{equation}

Put $v=w+ih$, which vanishes on the obstacle, and $u=w-ih$, which vanishes at its mirror point. In an infinite body take $\phi_0=A\ln v$ and $\psi_0=A^*\ln v-ihA/v$. The last term makes the stress depend on $v$ alone:
\begin{equation}
w^*\Phi_0'+\Psi_0=\frac{A^*}{v}-\frac{Av^*}{v^2}.
\label{inf}
\end{equation}
On a counterclockwise circuit $\ln v$ gains $2\pi i$, so the right side of the displacement formula gains $2\pi iA(3-4\nu+1)$. This must be $2\mu(b^o_y+ib^o_z)$, hence
\begin{equation}
A=\frac{\mu(b^o_y+ib^o_z)}{4\pi i(1-\nu)} .
\end{equation}

The surface is the real $w$ axis, where by (\ref{KM}) the traction is $\sigma_{zz}-i\sigma_{yz}=\Phi+\Phi^*+w\Phi'^*+\Psi^*$. Define $\bar F(w)=[F(w^*)]^*$, which equals $F^*$ on that axis. Add
\begin{equation}
\Phi_1=-\bar\Phi_0-w\bar\Phi_0'-\bar\Psi_0,\qquad
\Psi_1=-\bar\Phi_0-\Phi_1-w\Phi_1'.
\label{image}
\end{equation}
In the total traction $\Phi_1$ cancels $\Phi_0^*+w\Phi_0'^*+\Psi_0^*$, and $\Psi_1^*$ cancels $\Phi_0+\Phi_1^*+w\Phi_1'^*$, so the surface is free. Both functions are regular inside the body. With $\bar\Phi_0=A^*/u$ and $\bar\Psi_0=A/u-ihA^*/u^2$,
\begin{equation}
\Phi_1=-\frac{A^*+A}{u}+\frac{A^*(w+ih)}{u^2}=-\frac Au+\frac{2ihA^*}{u^2},
\end{equation}
because $w+ih=u+2ih$.

The screw part has $u_x=(b_x^o/2\pi)\,\mathrm{Im}\,\Lambda$ with $\Lambda=\ln v-\ln u$. Differentiation gives
\begin{equation}
\sigma_{xz}+i\sigma_{xy}=C\left(\frac1v-\frac1u\right),\qquad C=\frac{\mu b_x^o}{2\pi}.
\end{equation}
On the surface $u=v^*$, so $\sigma_{xz}=0$ there. Finally $\sigma_{xx}=\nu(\sigma_{yy}+\sigma_{zz})$.

\section*{(c) Cost of the trailing line}

\textbf{Question.} What energy per length does the arm pay for the line it leaves at depth $d$?

\textbf{Solution.} The energy is half the work done against the line's own stress as slip spreads from the core, at distance $r_0$, to the surface. Near the line, (\ref{inf}) gives the glide stress $\mu b_e/[2\pi(1-\nu)\ell]$ at distance $\ell$ for the edge part $b_e$; the screw part $b_s$ gives $\mu b_s/(2\pi\ell)$. The depth $d$ is the one other length in the problem, so the opposing traction times $b$ is $(2K/\ell)\,g(\ell/d)$ with $g(0)=1$ and
\begin{equation}
K=\frac{\mu}{4\pi}\left(\frac{b_e^2}{1-\nu}+b_s^2\right)=\frac{\mu b^2}{4\pi(1-\nu)}\left(1-\frac\nu4\right),
\end{equation}
where $b_e^2=\tfrac34b^2$ and $b_s^2=\tfrac14b^2$. Setting $\ell=xd$,
\[
W=K\int_{r_0/d}^{x_s}\frac{g(x)}{x}\,dx,\qquad \frac{dW}{d\ln d}=K\,g(r_0/d)\to K\quad(r_0\ll d),
\]
since the surface lies at a fixed $x_s$. Integrating, and putting the constant and the core energy into one length $\rho$,
\begin{equation}
W(d)=K\ln\frac{2d}{\rho}.
\end{equation}

\section*{(d) The blocking criterion}

\textbf{Question.} When can the arm pass?

\textbf{Solution.} At position $y$, with its foot at height $h-d$, the arm gains per unit advance
\begin{equation}
G(y,d)=b_xd\,[\sigma_m+\bar\tau(y,d)]-W(d).
\end{equation}
The extra length of a sloping trailing line is dropped, which is justified only where the trailing height varies slowly along $y$. The arm may choose $d$. It stops if at some $y$ no choice gives $G>0$. Dividing by $b_xd>0$, a channel is usable when the reduced driving stress exceeds what the trailing line demands:
\begin{equation}
\sigma_m+\bar\tau(y,d)>\sigma_{\rm req}(d),\qquad \sigma_{\rm req}(d)=\frac{K}{b_xd}\ln\frac{2d}{\rho}.
\end{equation}
The arm is therefore blocked when
\begin{equation}
\sigma_m\le\sigma_{\rm block}(h)=\max_y\min_d\,[\sigma_{\rm req}(d)-\bar\tau(y,d)].
\label{block}
\end{equation}
What counts is the mean stress over the channel, not the stress at one height: a strongly opposed foot can be carried by a well-driven upper part. The minimum expresses the arm's choice of channel, the maximum the need to pass every position.

The function $\sigma_{\rm req}$ peaks at $d=e\rho/2$ and falls to zero at $d=\rho/2$. That fall lies at core scale, where the line energy has lost its meaning. I therefore admit $0.2h\le d\le h-\rho$, for films with $0.2h\gg\rho$.

Far from the obstacle $1/v-1/u$ falls as $h/y^2$, and the edge field at least as fast, so $\bar\tau\to0$. The full film is then the best channel, and the free-glide threshold $\sigma_c=\sigma_{\rm req}(h)$ returns, apart from the small effect of the excluded height $\rho$. Blocking proper is the range $\sigma_c<\sigma_m\le\sigma_{\rm block}$.

In a very thick film the obstacle matters less. At fixed $y/h$ and $t=d/h<1$, $\bar\tau$ scales as $1/h$, while $\sigma_{\rm req}$ scales as $\ln(2h/\rho)/h$. The ratio $\sigma_{\rm block}/\sigma_c$ is then at most $1/t$ plus terms of order $1/\ln(2h/\rho)$. Letting $h\to\infty$ first and $t\to1$ afterwards brings it to 1, but only logarithmically.

\section*{(e) Mean obstacle stress in the channel}

\textbf{Question.} Integrate the obstacle stress over the channel for any $y$, and find which combinations of signs matter.

\textbf{Solution.} Along a vertical path $dw=i\,dz$. Let $\Delta$ be the value at $z=h$ minus that at $z=h-d$. Then
\begin{equation}
\int(\sigma_{yy}+\sigma_{zz})\,dz=4\,\mathrm{Re}(-i\Delta\phi)=4\,\mathrm{Im}\,\Delta\phi .
\end{equation}
For $X=\phi+w\Phi^*+\psi^*$,
\[
\frac{dX}{dz}=i\left[\Phi+\Phi^*-(w^*\Phi'+\Psi)^*\right]=i(\sigma_{yy}+i\sigma_{yz}),
\]
by (\ref{KM}), so that
\begin{equation}
\int(\sigma_{yy}+i\sigma_{yz})\,dz=-i\Delta X,\qquad
\int(\sigma_{xz}+i\sigma_{xy})\,dz=-iC\Delta\Lambda .
\end{equation}
The image primitives needed are $\phi_1=-A\ln u-2ihA^*/u$ and $\psi_1=-A^*\ln u-w\Phi_1$. Inserting these integrals in (\ref{tau}) and dividing by $d$ gives $\bar\tau(y,d)$ in closed form.

Under $y\to-y$, the $b^o_y$ part has even $\sigma_{xx},\sigma_{zz}$ and odd $\sigma_{yz}$; the $b^o_z$ part has the opposite parities; the screw part has even $\sigma_{xy}$ and odd $\sigma_{xz}$. In (\ref{tau}) the even terms carry the signs $1$, $\alpha=pq$ and $\beta=psr$. The odd terms carry $ps$, $r=ps\beta$ and $sq=ps\alpha$. Reversing $ps$ thus only mirrors $y$, and four classes $(\alpha,\beta)$ remain. The Burgers vectors satisfy
\begin{equation}
\frac{|\mathbf b\cdot\mathbf b^o|}{b^2}=\left|\frac{1+\alpha}{4}-\frac\beta2\right| .
\end{equation}
They are perpendicular for $(1,1)$, parallel or antiparallel for $(1,-1)$, and have $|\cos|=\tfrac12$ in the other two classes.

\section*{(f) The arm directly above the obstacle}

\textbf{Question.} Evaluate $\bar\tau(0,d)$ explicitly and read its limits.

\textbf{Solution.} At $y=0$ all odd terms vanish. Put $Q=2h-z$, so $v=iz$ and $u=-iQ$, and let $M=\mu b/[4\pi(1-\nu)]$.

For the $b_y^o$ part, $A=-iM/2$, and
\[
\sigma_{yy}+\sigma_{zz}=M\left(-\frac2z-\frac2Q+\frac{4h}{Q^2}\right).
\]
The infinite-body part of $\sigma_{zz}$ is $-M/z$, since (\ref{inf}) vanishes here. By (\ref{image}) the image part is $\mathrm{Re}[\Phi_1-A^*/u+2i(Q-h)\Phi_1']$, with $\Phi_1'=-A/Q^2-4hA^*/Q^3$. Its three terms are
\[
M\left(-\frac1{2Q}+\frac h{Q^2}\right),\quad \frac M{2Q},\quad M\left(-\frac1Q+\frac{5h}{Q^2}-\frac{4h^2}{Q^3}\right),
\]
which gives
\[
\sigma_{zz}=M\left(-\frac1z-\frac1Q+\frac{6h}{Q^2}-\frac{4h^2}{Q^3}\right).
\]

For the $b_z^o$ part, $A=rM/\sqrt2$. Equation (\ref{inf}) gives $\sigma_{yz}=-2A/z$. The image adds $\mathrm{Im}[-A/u-\Phi_1+2i(Q-h)\Phi_1']$, where the first two terms sum to $2ihA/Q^2$ and the third is $-2iA(1/Q+3h/Q^2-4h^2/Q^3)$. Hence
\[
\sigma_{yz}=\sqrt2\,rM\left(-\frac1z-\frac1Q-\frac{2h}{Q^2}+\frac{4h^2}{Q^3}\right).
\]
The screw part gives $\sigma_{xy}=-q(1-\nu)M(1/z+1/Q)$. Collecting terms in (\ref{tau}),
\begin{equation}
\frac{\tau}{M}=c_1\left(\frac1z+\frac1Q\right)+c_2\frac h{Q^2}+c_3\frac{h^2}{Q^3},
\end{equation}
\begin{equation}
c_1=1-2\nu-\alpha(1-\nu)-\beta,\quad c_2=4\nu-6-2\beta,\quad c_3=4+4\beta .
\end{equation}
Over the channel $z$ runs from $h-d$ to $h$ and $Q$ from $h+d$ to $h$. With $t=d/h$ the three integrals are $\ln\frac{1+t}{1-t}$, $\frac t{1+t}$ and $\frac12[1-(1+t)^{-2}]$, so
\begin{equation}
\bar\tau(0,d)=\frac MdI(t),\quad
I=c_1\ln\frac{1+t}{1-t}+\frac{c_2t}{1+t}+\frac{c_3t(2+t)}{2(1+t)^2}.
\end{equation}

For a thin channel, $I\to(2c_1+c_2+c_3)t=-2\alpha(1-\nu)t$: just under the surface only the screw part acts. As $t\to1$ the logarithm takes over, with the sign of $c_1$. For $(1,1)$, $c_1=-(1+\nu)$ and the obstacle opposes the advance. For the other classes $c_1$ is $1-\nu$, $1-3\nu$ and $3(1-\nu)$, positive for $\nu<\tfrac13$, so right above the line the obstacle helps the arm once the channel reaches close enough to it. When $c_1$ is small, this may require a foot within the core, where the model does not apply. These classes may still oppose the arm at $y\ne0$. The value at $y=0$ alone is a sufficient threshold for blocking, because (\ref{block}) takes the largest over $y$.

\section*{(g) A worked case}

\textbf{Question.} Is the arm blocked for $\mu=0.40$ eV/\AA$^3$, $\nu=0.25$, $b=3.8$ \AA, $\rho=2$ \AA, $h=200$ \AA\ and a misfit strain of 0.8\,\%? At what thickness does it pass?

\textbf{Solution.} The biaxial modulus is $2\mu(1+\nu)/(1-\nu)=1.333$ eV/\AA$^3$, so $\sigma_m=0.01067$ eV/\AA$^3$ (1.71 GPa). Also $M=0.1613$ eV/\AA$^2$ and $K=0.5745$ eV/\AA. Free glide needs
\[
\sigma_c=\frac{0.5745\ln200}{1.9\times200}=0.00801\ \mathrm{eV/\AA^3}\quad(1.28\ \mathrm{GPa}),
\]
so without an obstacle the arm runs.

Take perpendicular Burgers vectors, $(1,1)$. Directly above the line the best channel is 178.9 \AA\ high, where $I=-4.031$, and the threshold is 0.01240 eV/\AA$^3$. This already exceeds $\sigma_m$. For the full criterion I scanned $|y|\le3h$ in steps of 5 \AA\ and 500 channel heights. The hardest position is $y=20$ \AA\ for $ps=1$, with a best channel of 163 \AA. There
\[
\sigma_m+\bar\tau=0.01067-0.00454=0.00613,\qquad \sigma_{\rm req}=0.00946\ \mathrm{eV/\AA^3}.
\]
The upright arm is blocked. The threshold is $0.00946+0.00454=0.0140$ eV/\AA$^3$ (2.24 GPa), or a strain of 1.05\,\%. Adding positions between these steps can only raise the threshold, since it is a maximum over $y$.

At fixed strain, solving $\sigma_c(h)=\sigma_m$ gives 14.0 nm, and $\sigma_{\rm block}(h)=\sigma_m$ gives 27.3 nm. Between these thicknesses a free arm would run, but this obstacle stops it if it stays upright. The passing thickness leaves out one cost: at $h=200$ \AA\ the best channel height drops from 198 \AA\ to below 165 \AA\ near the obstacle and returns abruptly, and the steps this puts in the trailing line are not charged.

The same scan for the other classes gives:
\begin{center}
\begin{tabular}{cccc}
$(\alpha,\beta)$ & $|\cos|$ & $\sigma_{\rm block}$ (eV/\AA$^3$) & passes at (\AA)\\
$(1,-1)$ & 1 & 0.0107 & 201\\
$(-1,1)$ & 1/2 & 0.0096 & 177\\
$(-1,-1)$ & 1/2 & 0.0092 & 168
\end{tabular}
\end{center}
All three exceed $\sigma_c$, although $c_1>0$: the opposition comes from positions off centre. In each, the best channel at $h=200$ \AA\ is the largest admitted, $h-\rho$, so the threshold rests on that limit. Admitting still larger $d$ could only lower it. The parallel class lies within 1\,\% of $\sigma_m$, too close for the model to decide. In all three classes the lines may also react: with the favourable sign, $|\mathbf b\pm\mathbf b^o|^2=2b^2(1-|\cos|)$ is smaller than the $2b^2$ of the separate lines.

\section*{(h) How far the number can be trusted}

\textbf{Question.} Which neglected effects matter for the perpendicular case at $h=200$ \AA?

\textbf{Solution.} The upright arm is a weak assumption. With $W(h)$ as a rough line tension, the arm bows to a radius $W(h)\sqrt6/(\sigma_mb)=184$ \AA, less than its slant length of 245 \AA. To size the effect I took $ps=1$, inclined a straight arm by $dy/dz=\pm0.5$ and integrated the obstacle stress along it numerically. The threshold becomes 0.0142 for $+0.5$ and 0.0124 eV/\AA$^3$ for $-0.5$, that is, 1\,\% above and 11\,\% below the upright value. Both still exceed $\sigma_m$. A stronger backward tilt lowers the threshold further, to about 0.0112 at $-1$ and 0.0105 eV/\AA$^3$ at $-1.5$, the last just below $\sigma_m$. For $ps=-1$ the two senses of tilt change places. In this estimate an arm that can lean this far in the favourable sense would pass, so the blocking found in (g) holds for the upright arm and not for every shape.

Core lengths of 1 and 4 \AA\ give 0.0153 and 0.0128 eV/\AA$^3$. Poisson ratios of 0.20 and 0.30 move the threshold strain to 1.11 and 1.00\,\%.

Heat does not free the upright arm. Summing $-G$, with the channel of largest $G$ at each position, over the 105 \AA\ where it is positive gives an uphill energy of about 63 eV, against $k_BT=0.078$ eV at 900 K. Bowing may lower this figure, by an amount not computed here.

The parameters are round values in the rough regime of a silicon-germanium film on silicon, with about one fifth germanium, which is under compression. Silicon is cubic rather than isotropic. Its elastic constants $c_{ij}$, taken roughly, give shear moduli from about 50 to 80 GPa, against 64 GPa here, and a biaxial modulus $c_{11}+c_{12}-2c_{12}^2/c_{11}$ that is about 0.85 of the model's. The driving stress at 0.8\,\% strain would thus be some 15\,\% lower, while the line energy and obstacle field would change as well. Real films also hold many misfit lines and arms that bend. The 27 nm is therefore a model estimate for one obstacle class and an upright arm, not a design limit.
